# Closed-form sampling of the screened Rutherford scattering angle: test program

```python
"""Sampling the screened Rutherford law for electron-beam Monte Carlo.

Result under test: if R is uniform on [0,1], then
    cos(theta) = 1 - 2*alpha*R/(1 + alpha - R)
follows dsigma/dOmega = K^2/(1 - cos(theta) + 2*alpha)^2, the Born law of
the potential -Z*exp(-r/a)/r.  Here alpha = 1/(4 k^2 a^2), K = gamma*Z/k^2,
k is the wave number, a the screening length, gamma the Lorentz factor.
Internal units are Hartree atomic units; s denotes sin^2(theta/2).
Example: a 30 keV beam in a thin hcp-Co film.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

# ---------- inputs ----------
Z = 27
energy_ev = 30000.0
film_nm = 30.0
lattice_a_nm, lattice_c_nm = 0.251, 0.407      # rough typical values
excitation_ev = 10.0 * Z                      # rough mean excitation energy

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
light_speed = 1.0 / const.fine_structure

# ---------- kinematics and screening ----------
energy = energy_ev / hartree_ev
gamma = 1.0 + energy / light_speed**2
k = math.sqrt(2.0 * energy + (energy / light_speed) ** 2)
beta2 = 1.0 - 1.0 / gamma**2
a = (9.0 * math.pi**2 / 128.0) ** (1.0 / 3.0) * Z ** (-1.0 / 3.0)
alpha = 1.0 / (4.0 * k**2 * a**2)
K = gamma * Z / k**2


# ---------- derived formulas ----------
def half_angle_square(R, al):
    return al * R / (1.0 + al - R)


def sampled_cosine(R, al):
    return 1.0 - 2.0 * al * R / (1.0 + al - R)


def mean_one_minus_cos(al):
    return 2.0 * al * ((1.0 + al) * math.log1p(1.0 / al) - 1.0)


def backward_probability(al):
    return al / (1.0 + 2.0 * al)


sigma = math.pi * K**2 / (alpha * (1.0 + alpha))
sigma_transport = sigma * mean_one_minus_cos(alpha)
sigma_backward = sigma * backward_probability(alpha)


# ---------- definitions used for independent checks ----------
def born_amplitude(s, wave_number):
    return 2.0 * gamma * Z / (4.0 * wave_number**2 * s + 1.0 / a**2)


def angular_integral(function, low=1e-12, high=1.0):
    """Integral over s, done in ln(s) to resolve the forward peak."""
    return quad(lambda t: function(math.exp(t)) * math.exp(t),
                math.log(low), math.log(high),
                epsabs=0.0, epsrel=1e-9, limit=300)[0]


# Born amplitude from the radial Fourier integral of the potential
for q in (3.0, 20.0, 60.0):
    radial = quad(lambda r: math.exp(-r / a), 0.0, 40.0 * a,
                  weight="sin", wvar=q, limit=300)[0]
    fourier = 2.0 * gamma * Z * radial / q
    assert abs(fourier / born_amplitude(q**2 / (4 * k**2), k) - 1) < 1e-6

# cross sections from quadrature; dOmega = 4 pi ds after azimuth integration
total_quad = 4 * math.pi * angular_integral(
    lambda s: born_amplitude(s, k) ** 2)
transport_quad = 4 * math.pi * angular_integral(
    lambda s: 2 * s * born_amplitude(s, k) ** 2)
backward_quad = 4 * math.pi * angular_integral(
    lambda s: born_amplitude(s, k) ** 2, low=0.5)
assert abs(total_quad / sigma - 1) < 1e-6
assert abs(transport_quad / sigma_transport - 1) < 1e-6
assert abs(backward_quad / sigma_backward - 1) < 1e-6

# inversion by root finding on the integrated law, weak and strong screening
largest_inversion_error = 0.0
for al in (alpha, 0.3):
    wave_number = 1.0 / (2.0 * a * math.sqrt(al))
    norm = angular_integral(lambda s: born_amplitude(s, wave_number) ** 2)
    for R in (0.1, 0.5, 0.9, 0.999):
        root = brentq(lambda top: angular_integral(
            lambda s: born_amplitude(s, wave_number) ** 2,
            high=top) / norm - R, 1e-9, 1.0)
        error = abs((1.0 - sampled_cosine(R, al)) / (2.0 * root) - 1.0)
        largest_inversion_error = max(largest_inversion_error, error)
assert largest_inversion_error < 1e-5

# ---------- random sampling and collision chain ----------
rng = np.random.default_rng(12345)
sample_count = 2_000_000
tail_sample = np.mean(sampled_cosine(rng.random(sample_count), alpha) < 0)
tail_formula = backward_probability(alpha)
tail_error = math.sqrt(tail_formula * (1 - tail_formula) / sample_count)
assert abs(tail_sample - tail_formula) < 5 * tail_error

electron_count, collision_count = 100_000, 50
direction = np.zeros((electron_count, 3))
direction[:, 2] = 1.0
for _ in range(collision_count):
    s = half_angle_square(rng.random(electron_count), alpha)
    azimuth = 2 * math.pi * rng.random(electron_count)
    cosine, sine = 1 - 2 * s, 2 * np.sqrt(s * (1 - s))
    normal1 = np.cross(direction, np.array([1.0, 0.0, 0.0]))
    normal1 /= np.linalg.norm(normal1, axis=1)[:, None]
    normal2 = np.cross(direction, normal1)
    direction = (cosine[:, None] * direction
                 + (sine * np.cos(azimuth))[:, None] * normal1
                 + (sine * np.sin(azimuth))[:, None] * normal2)
    direction /= np.linalg.norm(direction, axis=1)[:, None]
chain_sample = direction[:, 2].mean()
chain_error = direction[:, 2].std() / math.sqrt(electron_count)
chain_formula = (1 - mean_one_minus_cos(alpha)) ** collision_count
assert abs(chain_sample - chain_formula) < 5 * chain_error


# ---------- partial waves: no Born approximation ----------
# The V^2 term of the relativistic spinless equation is left out here, so the
# ratios to the Born law hold only for this reduced equation.
def phase_shifts(strength, l_max=160, phase_step=0.03, points=9000):
    """Numerov solution of the radial equation, potential times strength."""
    coupling = 2.0 * gamma * Z * strength
    step = phase_step / k
    r = step * np.arange(1, points + 1)
    local_k2 = k**2 + coupling * np.exp(-r / a) / r
    gap = 40
    x1, x2 = k * r[-1 - gap], k * r[-1]
    shifts = []
    for l in range(l_max + 1):
        w = (1 + step**2 / 12 * (local_k2 - l * (l + 1) / r**2)).tolist()
        first = int(0.2 * l / phase_step)
        r0, r1 = float(r[first]), float(r[first + 1])
        # power series about the origin, in the variable r/r1
        exponential = [1.0]
        for m in range(1, 41):
            exponential.append(exponential[-1] * (-r1 / a) / m)
        c = [1.0]
        for j in range(1, 41):
            source = -coupling * r1 * sum(
                exponential[m] * c[j - 1 - m] for m in range(j))
            if j > 1:
                source -= (k * r1) ** 2 * c[j - 2]
            c.append(source / (j * (j + 2 * l + 1)))
        ratio = r0 / r1
        previous = ratio ** (l + 1) * sum(
            cj * ratio**j for j, cj in enumerate(c))
        current = sum(c)
        wave = [previous, current]
        for i in range(first + 1, points - 1):
            following = ((12 - 10 * w[i]) * current
                         - w[i - 1] * previous) / w[i + 1]
            previous, current = current, following
            wave.append(current)
        u1, u2 = wave[-1 - gap], wave[-1]
        j1, j2 = x1 * spherical_jn(l, x1), x2 * spherical_jn(l, x2)
        y1, y2 = x1 * spherical_yn(l, x1), x2 * spherical_yn(l, x2)
        shifts.append(math.atan((u1 * j2 - u2 * j1) / (u1 * y2 - u2 * y1)))
    return np.array(shifts)


def partial_wave_sections(shifts):
    l = np.arange(len(shifts))
    total = 4 * math.pi / k**2 * np.sum((2 * l + 1) * np.sin(shifts) ** 2)
    transport = 4 * math.pi / k**2 * np.sum(
        (l[:-1] + 1) * np.sin(shifts[:-1] - shifts[1:]) ** 2)
    nodes, weights = np.polynomial.legendre.leggauss(200)
    coefficients = (2 * l + 1) * (np.exp(2j * shifts) - 1) / (2j * k)
    amplitude = np.polynomial.legendre.legval((nodes - 1) / 2, coefficients)
    backward = 2 * math.pi * np.sum(weights / 2 * np.abs(amplitude) ** 2)
    return total, transport, backward


weak = 0.02
weak_ratios = [value / (weak**2 * reference) for value, reference in zip(
    partial_wave_sections(phase_shifts(weak)),
    (sigma, sigma_transport, sigma_backward))]
# tolerances allow for second-order coupling and the cut in angular momentum
assert abs(weak_ratios[0] - 1) < 0.005
assert abs(weak_ratios[1] - 1) < 0.01
assert abs(weak_ratios[2] - 1) < 0.03

wave_total, wave_transport, wave_backward = partial_wave_sections(
    phase_shifts(1.0))
assert wave_total < sigma
alpha_effective = brentq(
    lambda al: mean_one_minus_cos(al) - wave_transport / wave_total,
    1e-6, 1.0)

# ---------- other neglected effects ----------
spin_transport = 4 * math.pi * angular_integral(
    lambda s: 2 * s * (1 - beta2 * s) * born_amplitude(s, k) ** 2)
spin_backward = 4 * math.pi * angular_integral(
    lambda s: (1 - beta2 * s) * born_amplitude(s, k) ** 2, low=0.5)


def moliere_amplitude(s):
    terms = ((0.35, 0.3), (0.55, 1.2), (0.10, 6.0))
    return sum(2 * gamma * Z * weight / (4 * k**2 * s + (rate / a) ** 2)
               for weight, rate in terms)


moliere_total = 4 * math.pi * angular_integral(
    lambda s: moliere_amplitude(s) ** 2)
moliere_transport = 4 * math.pi * angular_integral(
    lambda s: 2 * s * moliere_amplitude(s) ** 2)

density = 2 / (math.sqrt(3) / 2 * lattice_a_nm**2 * lattice_c_nm)
path_nm = 1 / (density * sigma * bohr_nm**2)
transport_nm = path_nm / mean_one_minus_cos(alpha)
coulomb_ev_nm = hartree_ev * bohr_nm
loss_ev_nm = (2 * math.pi * coulomb_ev_nm**2 * density * Z / energy_ev
              * math.log(math.sqrt(math.e / 2) * energy_ev / excitation_ev))
wavelength_nm = 2 * math.pi / k * bohr_nm
bragg_deg = math.degrees(2 * math.asin(wavelength_nm / lattice_c_nm))
median_deg = math.degrees(2 * math.asin(math.sqrt(
    half_angle_square(0.5, alpha))))

# ---------- output ----------
print(f"Atomic number Z: {Z}")
print(f"Beam energy: {energy_ev/1000:.1f} keV")
print(f"Film thickness: {film_nm:.1f} nm")
print(f"Lattice a, c (rough): {lattice_a_nm:.3f}, {lattice_c_nm:.3f} nm")
print(f"Atom density: {density:.2f} nm^-3")
print(f"Lorentz factor: {gamma:.5f}")
print(f"beta squared: {beta2:.5f}")
print(f"Wave number k: {k/bohr_nm:.2f} nm^-1")
print(f"Wavelength: {wavelength_nm*1000:.3f} pm")
print(f"Screening length a: {a*bohr_nm:.5f} nm")
print(f"Screening parameter alpha: {alpha:.6e}")
print(f"Length K: {K*bohr_nm:.5e} nm")
print(f"Total cross section: {sigma*bohr_nm**2:.5e} nm^2")
print(f"Elastic mean free path: {path_nm:.3f} nm")
print(f"Mean 1-cos(theta): {mean_one_minus_cos(alpha):.6f}")
print(f"Transport length: {transport_nm:.1f} nm")
print(f"Mean collisions, straight path: {film_nm/path_nm:.3f}")
print(f"Chance of no collision: {math.exp(-film_nm/path_nm):.4f}")
for R in (0.1, 0.5, 0.9, 0.99, 0.999):
    cosine = sampled_cosine(R, alpha)
    print(f"R={R:.3f}: cos={cosine:.6f}, "
          f"angle={math.degrees(math.acos(cosine)):.3f} deg")
print(f"Chance above 90 deg, formula: {tail_formula:.5e}")
print(f"Chance above 90 deg, sampled: {tail_sample:.5e}")
print(f"Largest relative inversion error: {largest_inversion_error:.1e}")
print(f"Collisions in direction test: {collision_count}")
print(f"Mean direction cosine, formula: {chain_formula:.5f}")
print(f"Mean direction cosine, sampled: {chain_sample:.5f}")
print(f"Standard error of that mean: {chain_error:.5f}")
print(f"Weak-coupling potential factor: {weak:.2f}")
print(f"Weak waves/Born, total: {weak_ratios[0]:.5f}")
print(f"Weak waves/Born, transport: {weak_ratios[1]:.5f}")
print(f"Weak waves/Born, backward: {weak_ratios[2]:.5f}")
print(f"Coupling Z e^2/(4 pi eps0 hbar v): {gamma*Z/k:.4f}")
print(f"Full waves/Born, total: {wave_total/sigma:.4f}")
print(f"Full waves/Born, transport: {wave_transport/sigma_transport:.4f}")
print(f"Full waves/Born, backward: {wave_backward/sigma_backward:.4f}")
print(f"Effective alpha from waves: {alpha_effective:.5e}")
print(f"Backward chance, waves: {wave_backward/wave_total:.5e}")
print("Backward chance, effective alpha: "
      f"{backward_probability(alpha_effective):.5e}")
print(f"Spin/no spin, transport: {spin_transport/sigma_transport:.4f}")
print(f"Spin/no spin, backward: {spin_backward/sigma_backward:.4f}")
print(f"Moliere/Yukawa, total: {moliere_total/sigma:.4f}")
print(f"Moliere/Yukawa, transport: {moliere_transport/sigma_transport:.4f}")
print(f"Mean excitation energy (rough): {excitation_ev:.0f} eV")
print(f"Nonrelativistic Bethe energy loss: {loss_ev_nm:.2f} eV/nm")
print(f"Loss per elastic free path: {loss_ev_nm*path_nm:.1f} eV")
print(f"Loss across film: {loss_ev_nm*film_nm:.1f} eV")
print("Loss over transport length/beam energy: "
      f"{loss_ev_nm*transport_nm/energy_ev:.3f}")
print(f"Rough atomic-electron share at moderate angles, 1/Z: {1/Z:.4f}")
print(f"(0002) Bragg deflection: {bragg_deg:.3f} deg")
print(f"Bragg deflection/median angle: {bragg_deg/median_deg:.3f}")
print("all good")
```

Printed output:

```
Atomic number Z: 27
Beam energy: 30.0 keV
Film thickness: 30.0 nm
Lattice a, c (rough): 0.251, 0.407 nm
Atom density: 90.07 nm^-3
Lorentz factor: 1.05871
beta squared: 0.10783
Wave number k: 900.29 nm^-1
Wavelength: 6.979 pm
Screening length a: 0.01562 nm
Screening parameter alpha: 1.264723e-03
Length K: 6.66463e-04 nm
Total cross section: 1.10194e-03 nm^2
Elastic mean free path: 10.076 nm
Mean 1-cos(theta): 0.014374
Transport length: 701.0 nm
Mean collisions, straight path: 2.977
Chance of no collision: 0.0509
R=0.100: cos=0.999719, angle=1.357 deg
R=0.500: cos=0.997477, angle=4.071 deg
R=0.900: cos=0.977519, angle=12.172 deg
R=0.990: cos=0.777700, angle=38.950 deg
R=0.999: cos=-0.115773, angle=96.648 deg
Chance above 90 deg, formula: 1.26153e-03
Chance above 90 deg, sampled: 1.26600e-03
Largest relative inversion error: 8.1e-09
Collisions in direction test: 50
Mean direction cosine, formula: 0.48485
Mean direction cosine, sampled: 0.48483
Standard error of that mean: 0.00144
Weak-coupling potential factor: 0.02
Weak waves/Born, total: 1.00081
Weak waves/Born, transport: 1.00140
Weak waves/Born, backward: 1.00170
Coupling Z e^2/(4 pi eps0 hbar v): 0.6000
Full waves/Born, total: 0.8323
Full waves/Born, transport: 0.9487
Full waves/Born, backward: 1.0802
Effective alpha from waves: 1.48266e-03
Backward chance, waves: 1.63731e-03
Backward chance, effective alpha: 1.47828e-03
Spin/no spin, transport: 0.9813
Spin/no spin, backward: 0.9252
Moliere/Yukawa, total: 2.3858
Moliere/Yukawa, transport: 0.9736
Mean excitation energy (rough): 270 eV
Nonrelativistic Bethe energy loss: 5.14 eV/nm
Loss per elastic free path: 51.8 eV
Loss across film: 154.1 eV
Loss over transport length/beam energy: 0.120
Rough atomic-electron share at moderate angles, 1/Z: 0.0370
(0002) Bragg deflection: 1.965 deg
Bragg deflection/median angle: 0.483
all good
```
